# How do the reduced matrix elements of J, σ and the quadrupole operator scale, and where are the crossovers?

**Question.** I keep meeting these three results:

$$\langle j\Vert J\Vert j'\rangle=\delta_{jj'}\sqrt{j(j+1)(2j+1)},\qquad \langle\tfrac12\Vert\sigma\Vert\tfrac12\rangle=\sqrt6,$$

$$\langle j\Vert T^{2}\Vert j\rangle=\frac12\sqrt{\frac{(2j+3)!}{(2j-2)!}}\quad\text{for}\quad T^2_0=3J_z^2-\mathbf J^2 .$$

Why does the first grow as $j^{3/2}$ when an angular momentum grows as $j$? Why does an operator with eigenvalues $\pm1$ get $\sqrt6$, and what happens to the third formula at $j=1/2$? I would also like to know what field and temperature scales they set for a spin-3/2 defect in an oxide, such as Cr³⁺ in Al₂O₃ (ruby).

---

**Answer.** A reduced element is a norm over the whole multiplet, so it carries a factor $\sqrt{2j+1}$ on top of the size of the operator. With that factor removed, the vector and the quadrupole approach their classical values with corrections of order $(j+\frac12)^{-2}$. The ratio of the two reduced elements then fixes a crossover field and the leading correction to Curie's law.

## 1. Conventions and the three values

Let $\mathbf J$ be the angular momentum divided by $\hbar$, with spherical component $J_0=J_z$ and Condon–Shortley phases. Write the Wigner–Eckart theorem as

$$\langle jm|T^k_q|j'm'\rangle=(-1)^{j-m}\begin{pmatrix}j&k&j'\\-m&q&m'\end{pmatrix}\langle j\Vert T^k\Vert j'\rangle ,$$

and abbreviate

$$n=2j+1,\qquad X=j(j+1),\qquad L=j+\tfrac12 .$$

The operator $3J_z^2-\mathbf J^2$ is the $q=0$ component of the symmetric traceless product of $\mathbf J$ with itself, so it has rank 2. Both it and $\mathbf J$ commute with $\mathbf J^2$, which makes their elements between different $j$ vanish and gives the factor $\delta_{jj'}$. Call the diagonal reduced elements $R_1$ and $R_2$, with the rank as index.

One nonzero matrix element determines each of them. In the stretched state $m=j$, Racah's sum for the 3j symbol has a single term:

$$\begin{pmatrix}j&k&j\\-j&0&j\end{pmatrix}=\frac{(2j)!}{\sqrt{(2j-k)!\,(2j+k+1)!}},\qquad k\le 2j. \tag{1}$$

The expectation values in that state are $j$ for $J_z$ and $3j^2-j(j+1)=j(2j-1)$ for $T^2_0$. Dividing each by (1) gives

$$R_1=\sqrt{nX},\qquad R_2=\frac12\sqrt{\frac{(2j+3)!}{(2j-2)!}}=\sqrt{nX(4X-3)}. \tag{2}$$

For $j=1/2$ we have $\boldsymbol\sigma=2\mathbf J$, so its reduced element is $2\sqrt{3/2}=\sqrt6$. For $j=3/2$, $R_1=\sqrt{15}$, or 3.87, and $R_2=6\sqrt5$, or 13.4.

## 2. Dimensions and the extra square root

The 3j symbol is a pure number, so a reduced element has the dimension of its operator. Restoring units turns $R_1$ into $\hbar R_1$ and $R_2$ into $\hbar^2R_2$, and leaves $\sqrt6$ unchanged. Since $j$ is dimensionless, this argument leaves the dependence on $j$ open.

That dependence follows from the orthogonality of the 3j symbols. For a trace over one multiplet,

$$\operatorname{Tr}\left[(T^k_q)^\dagger\,T^{k'}_{q'}\right]=\delta_{kk'}\delta_{qq'}\,\frac{R_k^2}{2k+1}. \tag{3}$$

The root mean square of $T^k_0$ over the $n$ states is therefore $R_k/\sqrt{n(2k+1)}$. A classical quantity $A\,P_k(\cos\vartheta)$, with $P_k$ a Legendre polynomial, has root mean square $A/\sqrt{2k+1}$ over the sphere. The counterpart of the amplitude $A$ is thus $R_k/\sqrt n$.

An amplitude of order $j^k$ then gives $R_k\propto j^{k+1/2}$, where the extra half power counts the states. For the Pauli operator, (3) reads $\operatorname{Tr}\sigma_z^2=2=6/3$. The 6 under the root is two states times three components.

## 3. Small and large j

In terms of $L$, equation (2) factorises:

$$R_1^2=2L\left(L^2-\tfrac14\right),\qquad R_2^2=8L\left(L^2-\tfrac14\right)\left(L^2-1\right). \tag{4}$$

**Small $j$.** Both expressions vanish at $j=0$, and the second also vanishes at $j=1/2$. These zeros are the triangle rule $k\le2j$. At $j=1/2$ the operator itself is zero, because $3J_z^2=\frac34=\mathbf J^2$. The factorial form of $R_2$ thus requires $j\ge1$, while (4) covers every $j$.

**Large $j$.** A classical vector of length $L$ has $J_z=L\,P_1(\cos\vartheta)$ and $3J_z^2-\mathbf J^2=2L^2P_2(\cos\vartheta)$. The ratios of quantum to classical amplitudes are

$$\rho_1=\frac{R_1}{\sqrt n\,L}=\sqrt{1-\frac1{4L^2}}=1-\frac1{8L^2}+O(L^{-4}),$$

$$\rho_2=\frac{R_2}{2\sqrt n\,L^2}=\sqrt{\left(1-\frac1{4L^2}\right)\left(1-\frac1{L^2}\right)}=1-\frac5{8L^2}+O(L^{-4}).$$

The choice of $L$ as the length removes the first-order correction. Expanding in $1/j$ brings it back:

$$R_1=\sqrt2\,j^{3/2}\left(1+\frac3{4j}+\dots\right),\qquad R_2=2\sqrt2\,j^{5/2}\left(1+\frac5{4j}+\dots\right).$$

| $j$ | $\rho_1$ | $1-1/(8L^2)$ | $\rho_2$ | $1-5/(8L^2)$ |
|---|---|---|---|---|
| 1 | 0.9428 | 0.9444 | 0.7027 | 0.7222 |
| 3/2 | 0.9682 | 0.9688 | 0.8385 | 0.8438 |
| 5/2 | 0.9860 | 0.9861 | 0.9296 | 0.9306 |
| 10 | 0.9989 | 0.9989 | 0.9943 | 0.9943 |

Both ratios rise monotonically towards 1. The vector is within 1 % of its classical amplitude from $j$ = 3.5 upwards, and the quadrupole from $j$ = 7.5 upwards. At $j=3/2$ they fall short by 3.18 % and 16.1 %.

## 4. Small and large rank

The stretched state approaches its classical limit more slowly than the reduced element does. Let $c_k$ be its expectation value of $T^k_0$ divided by the amplitude $R_k/\sqrt n$. A classical vector pointing along $z$ would give $P_k(1)=1$, whereas (1) gives

$$c_k=\prod_{r=1}^k\sqrt{\frac{n-r}{n+r}} .$$

Take the logarithm and sum the first and third powers of $r$:

$$\ln c_k=-\sum_{r=1}^k\operatorname{artanh}\frac rn=-\frac{k(k+1)}{2n}-\frac{k^2(k+1)^2}{12n^3}-\dots \tag{5}$$

At fixed rank, $c_k\approx1-k(k+1)/(2n)$, a correction of first order in $1/j$. The crossover lies at $k(k+1)=2n$, where the first term of (5) is $-1$ and the second is $-1/(3n)$. For large $j$ this means $k\approx2\sqrt j$, so the stretched state loses its classical multipoles well before the cutoff $k=2j$. For $j=3/2$, $c_1$ = 0.775 and $c_2$ = 0.447.

## 5. The defect: scales of the model

Model the centre as a single isolated multiplet, here $j=S=3/2$, with an isotropic $g$ factor and a uniaxial anisotropy about the crystal axis $z$:

$$H=-\frac d3\,T^2_0+b\,\hat{\mathbf e}\cdot\mathbf J,\qquad b=g\mu_BB,\quad d>0 .$$

The unit vector $\hat{\mathbf e}$ points along the field, at an angle $\theta$ to $z$, and the magnetic moment is $-g\mu_B\mathbf J$. For $j=3/2$, $T^2_0$ equals $+3$ on $m=\pm3/2$ and $-3$ on $m=\pm1/2$. At zero field the $\pm3/2$ doublet therefore lies $2d$ below the other.

Take the assumed values $d/h$ = 6 GHz and $g$ = 2. All fields, frequencies and temperatures below belong to this model and are not data on ruby.

There are three energies, $d$, $b$ and $k_BT$, and so two dimensionless ratios:

$$y=\frac bd,\qquad w=\frac d{k_BT}.$$

At given $j$ and $\theta$, each level is $d$ times a function of $y$, and each thermal average of spin operators is a function of $y$ and $w$. The units of field and temperature are $B_0=d/(g\mu_B)$ = 214 mT and $T_0=d/k_B$ = 0.288 K.

Equation (3) compares the two terms of $H$ without diagonalising it. The cross term has zero trace because the ranks differ, so at any angle

$$\operatorname{Tr}H^2=\frac{d^2R_2^2}{45}+\frac{b^2R_1^2}{3}.$$

The two contributions are equal at

$$y_*=\frac{R_2}{\sqrt{15}\,R_1}=2\sqrt{\frac{L^2-1}{15}}. \tag{6}$$

This vanishes at $j=1/2$, where there is no anisotropy to overcome. For large $j$ it becomes $(2L/\sqrt{15})\,[1-1/(2L^2)+\dots]$, since the anisotropy energy scales as $L^2$ and the Zeeman energy as $L$. For $j=3/2$, $y_*=2/\sqrt5$, which is a field of 192 mT.

## 6. Weak and strong fields for j = 3/2

**Field along the axis.** Here $H$ is diagonal, with $E_m=-d(m^2-\frac54)+bm$. The level $m=3/2$ crosses $m=-1/2$ at $y=1$ and $m=1/2$ at $y=2$, that is at 214 mT and 429 mT.

**Field across the axis.** Relabel the axes so that $z$ lies along the field and $x$ along the crystal axis. With $J_\pm=J_x\pm iJ_y$,

$$H=bJ_z+\frac d2\left(J_z^2-\frac54\right)-\frac d4\left(J_+^2+J_-^2\right).$$

This couples $m=3s/2$ to $m=-s/2$, for $s=\pm1$, with matrix element $-\sqrt3\,d/2$. The two diagonal entries are $(3sb+d)/2$ and $-(sb+d)/2$, so the eigenvalues are

$$E_{s,\pm}=\frac{sb}2\pm\sqrt{b^2+sbd+d^2}. \tag{7}$$

The root is symmetric in $b$ and $d$, and one series serves both regimes:

$$\sqrt{1+\zeta+\zeta^2}=1+\frac\zeta2+\frac{3\zeta^2}8-\frac{3\zeta^3}{16}+\frac{3\zeta^4}{128}+\frac{15\zeta^5}{256}+\dots$$

Use $\zeta=sy$ in a weak field and $\zeta=s/y$ in a strong one. The branch points $\zeta=e^{\pm2\pi i/3}$ lie on the unit circle. Hence the weak-field series converges for $y<1$ and the strong-field series for $y>1$, which puts the crossover at $B_0$. The trace estimate (6) is 0.894 times this value.

**Weak field.** The levels are

$$E_{s,-}=-d-\frac{3b^2}{8d}+\frac{3sb^3}{16d^2}+\dots,\qquad E_{s,+}=d+sb+\frac{3b^2}{8d}+\dots$$

The upper doublet splits by $2b$ at first order, twice as much as a spin 1/2 with the same $g$. The splitting of the lower doublet, $\Delta=E_{+,-}-E_{-,-}$, is

$$\frac\Delta d=y-\sqrt{1+y+y^2}+\sqrt{1-y+y^2}=\frac38y^3-\frac{15}{128}y^5+\dots \tag{8}$$

The cubic onset reflects the rank of $\mathbf J$. A rank-1 operator changes $m$ by at most one unit, so linking the states $+3/2$ and $-3/2$ along the crystal axis takes three factors of $b$.

**Strong field.** With $m$ measured along the field, (7) becomes

$$E_m=bm+\frac d2\left(m^2-\frac54\right)+\operatorname{sgn}(m)\,\frac{3d^2}{8b}+\dots,$$

and the same splitting is

$$\frac\Delta d=y-1+\frac3{8y^2}+O(y^{-4}). \tag{9}$$

The table compares the closed form in (8) with the two terms of its series for $y<1$, and with the three terms of (9) for $y>1$.

| $B$ (mT) | $y$ | $\Delta/h$, closed form (MHz) | $\Delta/h$, series (MHz) |
|---|---|---|---|
| 20 | 0.0933 | 1.823 | 1.823 |
| 100 | 0.467 | 212.7 | 212.9 |
| 400 | 1.87 | 5784 | 5843 |
| 1000 | 4.67 | 2.209 × 10⁴ | 2.210 × 10⁴ |

At the crossover itself, $\Delta=(2-\sqrt3)\,d$, so $\Delta/h$ = 1.61 GHz.

## 7. High and low temperature

Take independent centres in thermal equilibrium and a field along the axis, in the limit $b\to0$. Since $J_z$ commutes with $H$, the moment per centre and per unit field is

$$\chi=\frac{(g\mu_B)^2}{k_BT}\,\langle J_z^2\rangle,\qquad \langle J_z^2\rangle=\frac{X+\langle T^2_0\rangle}3 ,$$

with averages taken at zero field. Setting $d=0$ gives Curie's law, $\chi_C=(g\mu_B)^2X/(3k_BT)$.

For small $w$, expand the Boltzmann factor $\exp(wT^2_0/3)$. The operator is traceless, so (3) gives $\langle T^2_0\rangle=wR_2^2/(15n)+O(w^2)$. With $X=R_1^2/n$, it follows for any $j\ge1/2$ that

$$\frac\chi{\chi_C}=1+\frac{R_2^2}{15R_1^2}\,w+O(w^2)=1+y_*^2\,w+O(w^2). \tag{10}$$

The ratio of reduced elements that sets the crossover field thus also sets the first thermal correction.

For $j=3/2$ the two doublets have weights $e^{\pm w}$. Then $\langle T^2_0\rangle=3\tanh w$ and

$$\frac\chi{\chi_C}=1+\frac45\tanh w=\begin{cases}1+\frac45w-\frac4{15}w^3+\dots,& w\ll1,\\[4pt] \frac95-\frac85e^{-2w}+\dots,& w\gg1.\end{cases}$$

The slope $4/5$ is $y_*^2$, as (10) requires. The limit $9/5$ is the ratio of $m^2=9/4$ in the lower doublet to the multiplet average $5/4$. The linear law meets this plateau at $w=1$, so the thermal crossover lies at $T_0$ = 0.288 K.

At 300 K the model exceeds Curie's law by 0.0768 %. At 4 K the excess is 5.75 %, against 5.76 % from the linear term. At 0.1 K, below the crossover, $\chi/\chi_C$ is 1.7950, and the two-term low-temperature form gives 1.7950.